# Matthews-Blakeslee Critical Thickness from the Force Balance on a Threading Dislocation: test program

```python
# Matthews-Blakeslee critical thickness of a strained film:
#   h_c = K/f * ln(alpha*h_c/b),
#   K = b*(1 - nu*cos(beta)^2) / (8*pi*(1 + nu)*cos(lambda)).
# f: misfit strain, b: Burgers vector length, nu: Poisson ratio,
# beta: angle of b to the misfit line, lambda: angle of b to the in-plane
# normal of that line, alpha: core parameter (e in the usual form).
# Axes: x in the interface normal to the line, y along the line, z upward.
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq
from scipy.special import lambertw

pi = np.pi


def edge_field(D, x, z):
    """Stress (xx, zz, xz) of an edge line with b along x; D=G*b/(2pi(1-nu))."""
    r4 = (x**2 + z**2)**2
    return (-D*z*(3*x**2 + z**2)/r4, D*z*(x**2 - z**2)/r4,
            D*x*(x**2 - z**2)/r4)


def image_force(b_vec, depth, G, nu):
    """Upward force per length, from cancelling the surface tractions."""
    n = 400
    theta = -pi/2 + (np.arange(n) + 0.5)*pi/n
    x = depth*np.tan(theta)
    dx = depth/np.cos(theta)**2*pi/n
    r = depth/np.cos(theta)
    bx, by, bz = b_vec
    D = G/(2*pi*(1 - nu))
    _, zz1, xz1 = edge_field(D*bx, x, depth)
    # b along z: the same field turned by a right angle
    xx2, _, xz2 = edge_field(D*bz, depth, -x)
    t_x, t_z = xz1 - xz2, zz1 + xx2
    t_y = G*by*x/(2*pi*r**2)
    ux, uz = -x/r, -depth/r            # from surface load to dislocation
    radial = 2/(pi*r)*(t_x*ux + t_z*uz)
    s_xx = np.sum(radial*ux*ux*dx)
    s_xz = np.sum(radial*ux*uz*dx)
    s_xy = np.sum(t_y/(pi*r)*ux*dx)
    return -(s_xx*bx + s_xz*bz + s_xy*by)


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    C = c12*np.einsum('ij,kl->ijkl', d, d)
    C += c44*(np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2*c44
    return C


def biaxial_modulus(C):
    """In-plane stress per equal in-plane strain with a free (001) surface."""
    e_zz = -(C[2, 2, 0, 0] + C[2, 2, 1, 1])/C[2, 2, 2, 2]
    return C[0, 0, 0, 0] + C[0, 0, 1, 1] + C[0, 0, 2, 2]*e_zz


def general_line_factor(C, b_vec, m0, n0):
    """Logarithmic line-energy factor for any elastic tensor."""
    total = np.zeros((3, 3))
    n_angle = 360
    for t in np.arange(n_angle)*2*pi/n_angle:
        m = np.cos(t)*m0 + np.sin(t)*n0
        n = -np.sin(t)*m0 + np.cos(t)*n0
        mm = np.einsum('i,ijkl,l->jk', m, C, m)
        mn = np.einsum('i,ijkl,l->jk', m, C, n)
        nn = np.einsum('i,ijkl,l->jk', n, C, n)
        total += mm - mn @ np.linalg.solve(nn, mn.T)
    return b_vec @ total @ b_vec*(2*pi/n_angle)/(8*pi**2)


def critical_thickness(drive, line_factor, alpha, b):
    """Physical root of drive*h = line_factor*ln(alpha*h/b)."""
    p = alpha*line_factor/(drive*b)
    return float((-p*lambertw(-1/p, -1)).real)*b/alpha


# ---------- inputs (rough typical values for SiGe on Si) ----------
a_si, a_ge, x_ge = 0.543e-9, 0.566e-9, 0.20
c11, c12, c44 = 166e9, 64e9, 80e9
G, nu, alpha = 51e9, 0.28, np.e
a_film = a_si + x_ge*(a_ge - a_si)
f = abs(a_si - a_film)/a_film

# ---------- slip geometry from crystal vectors ----------
x_hat = np.array([1, 1, 0])/np.sqrt(2)
y_hat = np.array([-1, 1, 0])/np.sqrt(2)
z_hat = np.array([0, 0, 1.0])
b_crystal = a_si/2*np.array([1, 0, 1])
b_vec = np.array([b_crystal @ v for v in (x_hat, y_hat, z_hat)])
b = np.linalg.norm(b_vec)
cos_lambda, cos_beta = b_vec[0]/b, b_vec[1]/b

# ---------- test: edge displacement field ----------
X, Z = sp.symbols('x z', real=True)
Gs, ns, bs = sp.symbols('G nu b', positive=True)
R2 = X**2 + Z**2
u_x = bs/(2*sp.pi)*(sp.atan(Z/X) + X*Z/(2*(1 - ns)*R2))
u_z = -bs/(2*sp.pi)*((1 - 2*ns)/(4*(1 - ns))*sp.log(R2)
                     + (X**2 - Z**2)/(4*(1 - ns)*R2))
lame = 2*Gs*ns/(1 - 2*ns)
dil = sp.diff(u_x, X) + sp.diff(u_z, Z)
s_sym = (lame*dil + 2*Gs*sp.diff(u_x, X), lame*dil + 2*Gs*sp.diff(u_z, Z),
         Gs*(sp.diff(u_x, Z) + sp.diff(u_z, X)))
s_formula = edge_field(Gs*bs/(2*sp.pi*(1 - ns)), X, Z)
for s1, s2 in zip(s_sym, s_formula):
    assert sp.simplify(s1 - s2) == 0
assert sp.simplify(sp.diff(s_sym[0], X) + sp.diff(s_sym[2], Z)) == 0
assert sp.simplify(sp.diff(s_sym[2], X) + sp.diff(s_sym[1], Z)) == 0
ang = (np.arange(400) + 0.5)*2*pi/400
cx, cz = np.cos(ang), np.sin(ang)
for u, jump in ((u_x, 1.0), (u_z, 0.0)):
    gx = sp.lambdify((X, Z), sp.diff(u, X).subs({bs: 1, ns: 0.28}))
    gz = sp.lambdify((X, Z), sp.diff(u, Z).subs({bs: 1, ns: 0.28}))
    circuit = np.sum(-gx(cx, cz)*cz + gz(cx, cz)*cx)*2*pi/400
    assert abs(circuit - jump) < 1e-9

# ---------- test: line-energy factor ----------
E0 = G*b**2*(1 - nu*cos_beta**2)/(4*pi*(1 - nu))
sxx, szz, sxz = edge_field(G*b/(2*pi*(1 - nu)), cx, cz)
density = (sxx**2 + szz**2 + 2*sxz**2 - nu*(sxx + szz)**2)/(4*G)
ring = np.sum(density)*2*pi/400
assert abs(ring/(G*b**2/(4*pi*(1 - nu))) - 1) < 1e-9
lam_iso = 2*G*nu/(1 - 2*nu)
C_iso = cubic_tensor(lam_iso + 2*G, lam_iso, G)
assert abs(general_line_factor(C_iso, b_crystal, x_hat, z_hat)/E0 - 1) < 1e-9

# ---------- test: attraction to the free surface ----------
for trial in (np.array([b, 0, 0]), np.array([0, b, 0]),
              np.array([0, 0, b]), b_vec):
    cb = trial[1]/np.linalg.norm(trial)
    expected = G*b**2*(1 - nu*cb**2)/(4*pi*(1 - nu))
    for depth in (2e-9, 15e-9):
        assert abs(image_force(trial, depth, G, nu)*depth/expected - 1) < 1e-8

# ---------- test: film stress and force on a curved thread ----------
M = 2*G*(1 + nu)/(1 - nu)
assert abs(biaxial_modulus(C_iso)/M - 1) < 1e-10
sigma = M*f
h_test = 10e-9
s = np.linspace(0, 1, 2001)
thread = np.array([h_test*s*b_vec[0]/b_vec[2],
                   h_test*(0.7*np.sin(5*s) + s**2), h_test*s]).T
stress = np.diag([sigma, sigma, 0.0])
pk = np.cross(stress @ b_vec, np.diff(thread, axis=0)).sum(axis=0)
drive = sigma*b*cos_lambda
assert abs(abs(pk[1])/(drive*h_test) - 1) < 1e-9
normal = np.cross(b_vec, [0, 1.0, 0])
normal /= np.linalg.norm(normal)
tau = abs(normal @ stress @ b_vec)/b
slant = h_test*np.hypot(b_vec[0], b_vec[2])/b_vec[2]
assert abs(tau*b*slant/(drive*h_test) - 1) < 1e-9

# ---------- test: critical thickness from integrated forces ----------
nodes, weights = np.polynomial.legendre.leggauss(12)


def net_energy(h, misfit):
    """Energy per length: work against surface attraction minus misfit work."""
    lo, hi = np.log(b/alpha), np.log(h)
    zs = np.exp((hi + lo)/2 + (hi - lo)/2*nodes)
    work = sum(w*z*image_force(b_vec, z, G, nu) for w, z in zip(weights, zs))
    return work*(hi - lo)/2 - biaxial_modulus(C_iso)*misfit*b_vec[0]*h


def numerical_root(misfit):
    return brentq(net_energy, 3e-9, 200e-9, args=(misfit,), xtol=1e-18,
                  rtol=1e-12)


K = b*(1 - nu*cos_beta**2)/(8*pi*(1 + nu)*cos_lambda)


def h_formula(misfit, core=alpha):
    p = core*K/(misfit*b)
    return float((-K/misfit*lambertw(-1/p, -1)).real)


h_c = h_formula(f)
h_num = numerical_root(f)
assert abs(h_num/h_c - 1) < 1e-7
assert net_energy(0.8*h_c, f) > 0 > net_energy(1.2*h_c, f)
L = np.log(alpha*h_c/b)
slope = -L/(L - 1)
step = 1e-3
slope_num = (np.log(numerical_root(f*(1 + step))/numerical_root(f*(1 - step)))
             / np.log((1 + step)/(1 - step)))
assert abs(slope_num - slope) < 1e-4

# ---------- test: largest misfit with a root ----------
f_max = alpha*K/(np.e*b)
h_grid = np.geomspace(0.05*b, 100*b, 20001)
balance = K*np.log(alpha*h_grid/b)
assert np.all(1.001*f_max*h_grid > balance)
assert np.any(0.999*f_max*h_grid < balance)
p_here = alpha*K/(f*b)
h_small = float((-K/f*lambertw(-1/p_here, 0)).real)
assert abs(f*h_small - K*np.log(alpha*h_small/b)) < 1e-9*K
assert h_small < b

# ---------- effects left out of the model ----------
C_si = cubic_tensor(c11, c12, c44)
E0_si = general_line_factor(C_si, b_crystal, x_hat, z_hat)
M_si = biaxial_modulus(C_si)
h_aniso = critical_thickness(M_si*f*b_vec[0], E0_si, alpha, b)
gamma = 1.0                                     # J/m2, rough
step_cost = gamma*b_vec[2]
h_step = [critical_thickness(drive, E0, alpha*np.exp(q*step_cost/E0), b)
          for q in (-1, 1)]
T_growth, T_room, d_expansion = 823.0, 293.0, 0.7e-6
f_hot = f + d_expansion*(T_growth - T_room)
h_hot = h_formula(f_hot)
softening = 0.04
h_soft = critical_thickness(drive*(1 - softening), E0, alpha, b)
h2 = 2*h_c
W2 = E0*np.log(alpha*h2/b)
tau_excess = tau*(1 - W2/(drive*h2))
mobility, Q = 1e-2, 2.2                         # m/(s Pa), eV, both rough


def glide_speed(T):
    return mobility*tau_excess*np.exp(-Q*e_charge/(k_boltzmann*T))


threads, travel = 1e6, 0.1                      # per m2, m
relieved = b_vec[0]*threads/2*travel

# ---------- printed numbers ----------
nm = 1e9
print(f"Lattice constants Si, Ge: {a_si*nm:.3f}, {a_ge*nm:.3f} nm")
print(f"Ge fraction: {x_ge:.2f}")
print(f"Film lattice constant: {a_film*nm:.4f} nm")
print(f"Misfit f: {100*f:.3f} %")
print(f"G: {G/1e9:.0f} GPa; nu: {nu:.2f}; alpha: {alpha:.4f}")
print(f"Burgers vector b: {b*nm:.4f} nm")
print(f"cos(lambda): {cos_lambda:.3f}; |cos(beta)|: {abs(cos_beta):.3f}")
print(f"Biaxial modulus: {M/1e9:.1f} GPa")
print(f"Film stress: {sigma/1e9:.3f} GPa")
print(f"Resolved shear stress: {tau/1e9:.3f} GPa")
print(f"Line-energy factor E0: {E0*1e9:.4f} nN")
print(f"Driving force per thickness: {drive:.4f} N/m")
print(f"Length K: {K*nm:.5f} nm; K/f: {K/f*nm:.3f} nm")
print(f"Critical thickness, formula: {h_c*nm:.3f} nm")
print(f"Critical thickness, integrated forces: {h_num*nm:.3f} nm")
print(f"Force at balance: {drive*h_c*1e9:.3f} nN")
print(f"Discarded small root: {h_small*nm:.3f} nm")
print(f"Logarithm L: {L:.3f}")
print(f"Local exponent, formula: {slope:.4f}")
print(f"Local exponent, numerical: {slope_num:.4f}")
print(f"Largest misfit with a root: {100*f_max:.2f} %")
for m in (0.001, 0.002, 0.005, 0.01, 0.02, 0.04):
    hm = h_formula(m)
    print(f"f = {100*m:.1f} %: h_c = {hm*nm:.2f} nm, f*h_c = {m*hm*nm:.4f} nm")
print("Effects left out:")
print(f"h_c for alpha = 1: {h_formula(f, 1.0)*nm:.2f} nm")
print(f"h_c for alpha = 4: {h_formula(f, 4.0)*nm:.2f} nm")
print(f"Si c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Anisotropic biaxial modulus: {M_si/1e9:.1f} GPa")
print(f"Anisotropic E0: {E0_si*1e9:.4f} nN")
print(f"h_c with the cubic constants of Si: {h_aniso*nm:.2f} nm")
print(f"Surface energy: {gamma:.1f} J/m2; step: {step_cost*1e9:.3f} nN")
print(f"h_c, step removed: {h_step[0]*nm:.2f} nm")
print(f"h_c, step created: {h_step[1]*nm:.2f} nm")
print(f"Growth, room temperature: {T_growth:.0f}, {T_room:.0f} K")
print(f"Expansion difference: {d_expansion*1e6:.1f} ppm/K")
print(f"Misfit when hot: {100*f_hot:.3f} %; h_c: {h_hot*nm:.2f} nm")
print(f"h_c, only driving stress lower by {100*softening:.0f} %: {h_soft*nm:.2f} nm")
print(f"Excess shear stress at 2 h_c: {tau_excess/1e6:.0f} MPa")
print(f"Glide mobility prefactor: {mobility:.2f} m/(s Pa); Q: {Q:.1f} eV")
for T in (673.0, T_growth):
    print(f"Glide speed at 2 h_c, {T:.0f} K: {glide_speed(T)*1e6:.2e} um/s")
print(f"Threads: {threads/1e4:.0f} per cm2; travel: {travel*100:.0f} cm")
print(f"Strain they relieve: {relieved:.2e}")
print(f"Share of misfit relieved: {100*relieved/f:.3f} %")
print("PASS")
```

It prints:

```
Lattice constants Si, Ge: 0.543, 0.566 nm
Ge fraction: 0.20
Film lattice constant: 0.5476 nm
Misfit f: 0.840 %
G: 51 GPa; nu: 0.28; alpha: 2.7183
Burgers vector b: 0.3840 nm
cos(lambda): 0.500; |cos(beta)|: 0.500
Biaxial modulus: 181.3 GPa
Film stress: 1.523 GPa
Resolved shear stress: 0.622 GPa
Line-energy factor E0: 0.7728 nN
Driving force per thickness: 0.2924 N/m
Length K: 0.02220 nm; K/f: 2.643 nm
Critical thickness, formula: 11.664 nm
Critical thickness, integrated forces: 11.664 nm
Force at balance: 3.411 nN
Discarded small root: 0.149 nm
Logarithm L: 4.414
Local exponent, formula: -1.2929
Local exponent, numerical: -1.2929
Largest misfit with a root: 5.78 %
f = 0.1 %: h_c = 155.48 nm, f*h_c = 0.1555 nm
f = 0.2 %: h_c = 68.67 nm, f*h_c = 0.1373 nm
f = 0.5 %: h_c = 22.52 nm, f*h_c = 0.1126 nm
f = 1.0 %: h_c = 9.29 nm, f*h_c = 0.0929 nm
f = 2.0 %: h_c = 3.59 nm, f*h_c = 0.0718 nm
f = 4.0 %: h_c = 1.18 nm, f*h_c = 0.0471 nm
Effects left out:
h_c for alpha = 1: 8.04 nm
h_c for alpha = 4: 12.96 nm
Si c11, c12, c44: 166, 64, 80 GPa
Anisotropic biaxial modulus: 180.7 GPa
Anisotropic E0: 0.9443 nN
h_c with the cubic constants of Si: 15.16 nm
Surface energy: 1.0 J/m2; step: 0.272 nN
h_c, step removed: 10.44 nm
h_c, step created: 12.85 nm
Growth, room temperature: 823, 293 K
Expansion difference: 0.7 ppm/K
Misfit when hot: 0.877 %; h_c: 11.03 nm
h_c, only driving stress lower by 4 %: 12.30 nm
Excess shear stress at 2 h_c: 262 MPa
Glide mobility prefactor: 0.01 m/(s Pa); Q: 2.2 eV
Glide speed at 2 h_c, 673 K: 8.78e-05 um/s
Glide speed at 2 h_c, 823 K: 8.84e-02 um/s
Threads: 100 per cm2; travel: 10 cm
Strain they relieve: 9.60e-06
Share of misfit relieved: 0.114 %
PASS
```
